# Resonance energy transfer to rapidly diffusing acceptors: rate and required diffusion length: verification in Python

```python
"""
Result under test: a donor of lifetime tau among uniformly mixed acceptors of
number density c transfers energy at the mean rate
    c*K0,   K0 = 4 pi R0^6 / (3 tau a^3),
if the diffusion length L = sqrt(D tau) is large against Lstar = R0^3/a^2.
The fractional shortfall of the rate is at most (3/14) x, x = (Lstar/L)^2.

R0: Foerster radius, a: closest distance, D: relative diffusion coefficient.
g(r,t): acceptor density around surviving donors divided by c.
K(t): integral of 4 pi r^2 k(r) g(r,t), with k(r) = (R0/r)^6/tau.
Units: nm, microseconds (us); densities in nm^-3.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

PI = np.pi


def foerster_rate(r, R0, tau):
    return (R0 / r) ** 6 / tau


def mixed_rate_constant(R0, tau, a):
    """The derived closed formula for K0."""
    return 4 * PI * R0**6 / (3 * tau * a**3)


def radial_cells(a, r_outer, n):
    """Spherical shells: centres, volumes, diffusive couplings for D = 1."""
    faces = np.geomspace(a, r_outer, n + 1)
    r = np.sqrt(faces[:-1] * faces[1:])
    volume = 4 * PI / 3 * np.diff(faces**3)
    coupling = 4 * PI / (1 / r[:-1] - 1 / r[1:])
    return r, volume, coupling


def banded_operator(D, coupling, sink):
    """Diffusion with reflecting ends plus reaction, lower banded form."""
    band = np.zeros((2, len(sink)))
    band[0] = sink
    band[0, :-1] += D * coupling
    band[0, 1:] += D * coupling
    band[1, :-1] = -D * coupling
    return band


def steady_state(x, n=2000):
    """Scaled problem a = D = 1, k = x/r^6. Returns K/K0 and g at contact."""
    r, volume, coupling = radial_cells(1.0, 1000.0, n)
    sink = x / r**6 * volume
    band = banded_operator(1.0, coupling, sink)
    source = np.zeros(n)
    to_infinity = 4 * PI * r[-1]      # coupling to g = 1 at infinite distance
    band[0, -1] += to_infinity
    source[-1] = to_infinity
    g = solveh_banded(band, source, lower=True)
    return (sink @ g) / sink.sum(), g[0]


def time_dependent(R0, tau, a, D, r_outer, t_end, n=800, steps=2000):
    """Implicit time steps from g = 1. Returns t, K(t) and its time integral."""
    r, volume, coupling = radial_cells(a, r_outer, n)
    sink = foerster_rate(r, R0, tau) * volume
    operator = banded_operator(D, coupling, sink)
    t = np.concatenate(([0.0], np.geomspace(1e-6 * tau, t_end, steps)))
    g = np.ones(n)
    K = [sink.sum()]
    integral = [0.0]
    for dt in np.diff(t):
        band = operator.copy()
        band[0] += volume / dt
        g = solveh_banded(band, volume / dt * g, lower=True)
        K.append(sink @ g)
        integral.append(integral[-1] + K[-1] * dt)
    return t, np.array(K), np.array(integral)


# ---------------- model parameters ----------------
R0, a, D = 5.0, 1.0, 1000.0
conc_mM = 0.1
c = conc_mM * 1e-3 * N_A * 1e-24          # 1 litre = 1e24 nm^3
spacing = c ** (-1 / 3)
Lstar = R0**3 / a**2
print(f"Foerster radius R0 = {R0:.1f} nm, closest distance a = {a:.1f} nm")
print(f"relative diffusion coefficient D = {D:.0f} nm^2/us")
print(f"acceptor concentration = {conc_mM:.1f} mmol/L = {c:.3e} nm^-3")
print(f"mean acceptor spacing c^(-1/3) = {spacing:.1f} nm")
print(f"critical length Lstar = R0^3/a^2 = {Lstar:.1f} nm")

# ---------------- the integral over acceptors ----------------
for a_try, tau_try in ((1.0, 2000.0), (0.8, 3.0), (1.7, 40.0)):
    def shell(r):
        return 4 * PI * r**2 * foerster_rate(r, R0, tau_try)
    numeric = quad(shell, a_try, np.inf, epsabs=0, epsrel=1e-10)[0]
    assert abs(numeric / mixed_rate_constant(R0, tau_try, a_try) - 1) < 1e-8
    near = quad(shell, a_try, 2 * a_try, epsabs=0, epsrel=1e-10)[0] / numeric
    assert abs(near - 7 / 8) < 1e-8
print(f"fraction of the rate from r < 2a = {near:.4f}")

# Acceptors thrown at random into a cube; rates summed inside a sphere.
rng = np.random.default_rng(7)
half_side, points = 4.0, 3_000_000
distance = np.sqrt((rng.uniform(-half_side, half_side, (points, 3))**2).sum(1))
inside = distance[(distance > a) & (distance < half_side)]
density = points / (2 * half_side) ** 3
sampled = foerster_rate(inside, R0, 1.0).sum() / density
expected = (mixed_rate_constant(R0, 1.0, a)
            - mixed_rate_constant(R0, 1.0, half_side))
assert abs(sampled / expected - 1) < 0.02   # statistical error about 0.4 %
print(f"random acceptors: sampled/formula rate = {sampled / expected:.4f}")

# ---------------- steady state with finite diffusion ----------------
x_small = 0.01
ratio, g_contact = steady_state(x_small)
slope_K = (1 - ratio) / x_small
slope_g = (1 - g_contact) / x_small
assert abs(slope_K / (3 / 14) - 1) < 0.01
assert abs(slope_g / (1 / 4) - 1) < 0.01
print(f"small-x slope of 1-K/K0 = {slope_K:.4f} (3/14 = {3 / 14:.4f})")
print(f"small-x slope of 1-g(a) = {slope_g:.4f} (1/4 = {1 / 4:.4f})")
print("steady state: L/Lstar, K/K0, lower bound 1-3x/14")
for length_ratio in (0.5, 1.0, 2.0, 5.0, 10.0):
    x = length_ratio**-2
    ratio, g_contact = steady_state(x)
    bound = 1 - 3 * x / 14
    assert bound <= ratio < 1
    assert g_contact >= 1 - x / 4 - 1e-5
    print(f"  {length_ratio:5.1f}  {ratio:.4f}  {bound:.4f}")

for shortfall in (0.10, 0.01):
    x_needed = brentq(lambda x: 1 - steady_state(x)[0] - shortfall, 1e-3, 10)
    solved = x_needed**-0.5
    sufficient = np.sqrt(3 / (14 * shortfall))
    assert solved <= sufficient < 1.2 * solved
    print(f"shortfall {100 * shortfall:.0f} %: L/Lstar solved = {solved:.3f},"
          f" from bound = {sufficient:.3f}")
    print(f"  from bound: L = {sufficient * Lstar:.0f} nm,"
          f" tau = {(sufficient * Lstar)**2 / D:.1f} us")

# ---------------- two donors that differ only in lifetime ----------------
outcome = {}
for name, tau in (("long-lived", 2000.0), ("short-lived", 1.0)):
    L = np.sqrt(D * tau)
    x = (Lstar / L) ** 2
    K0 = mixed_rate_constant(R0, tau, a)
    t, K, integral = time_dependent(R0, tau, a, D, 40 * L, 15 * tau)
    K_steady = K0 * steady_state(x)[0]
    assert np.all(K <= K0 * (1 + 1e-3))
    assert np.all(K >= K_steady * (1 - 1e-3))
    survival = np.exp(-t / tau - c * integral)
    E_solved = 1 - np.trapezoid(survival, t) / tau if hasattr(
        np, "trapezoid") else 1 - np.trapz(survival, t) / tau
    E_formula = c * K0 * tau / (1 + c * K0 * tau)
    outcome[name] = (E_solved, E_formula, np.sqrt(6) * L)
    print(f"{name} donor: tau = {tau:.0f} us, L = {L:.1f} nm,"
          f" rms displacement = {np.sqrt(6) * L:.1f} nm")
    print(f"  x = {x:.4g}, L/Lstar = {L / Lstar:.3f},"
          f" K0/(4 pi D a) = {K0 / (4 * PI * D * a):.4g}")
    print(f"  K0 = {K0:.4g} nm^3/us = {K0 * 1e-18 * N_A:.3e} L/(mol s)")
    print(f"  c*K0 = {c * K0:.4g} us^-1, c*K0*tau = {c * K0 * tau:.3f}")
    print(f"  lifetime with acceptors, formula = "
          f"{1 / (1 / tau + c * K0):.4g} us")
    print(f"  steady K/K0 = {K_steady / K0:.4f}")
    print(f"  efficiency: formula = {E_formula:.4f}, solved = {E_solved:.4f}")

E_solved, E_formula, _ = outcome["long-lived"]
assert abs(E_solved / E_formula - 1) < 0.005
E_solved, E_formula, displacement = outcome["short-lived"]
assert displacement > 2 * spacing          # spacing condition is met ...
assert E_solved < 0.85 * E_formula         # ... and the formula still fails
print(f"short-lived donor: rms displacement/spacing = "
      f"{displacement / spacing:.2f}")

# ---------------- one acceptor in a very large sphere ----------------
tau, radius = 2000.0, 8000.0
sphere = 4 * PI / 3 * (radius**3 - a**3)
rms = np.sqrt(6 * D * tau)
_, _, integral = time_dependent(R0, tau, a, D, radius, tau)
probability = integral[-1] / sphere
predicted = mixed_rate_constant(R0, tau, a) * tau / sphere
assert sphere ** (1 / 3) > 3 * rms
assert abs(probability / predicted - 1) < 0.004
print(f"one acceptor in a sphere of radius {radius:.0f} nm:"
      f" spacing = {sphere ** (1 / 3):.0f} nm")
print(f"  rms displacement = {rms:.0f} nm, solved/formula transfer = "
      f"{probability / predicted:.4f}")

# ---------------- sensitivity to the closest distance ----------------
for a_new in (0.8, 1.2):
    change = mixed_rate_constant(R0, 1.0, a_new) / mixed_rate_constant(R0, 1.0, a)
    print(f"a = {a_new:.1f} nm: K0 changes by factor {change:.3f},"
          f" Lstar = {R0**3 / a_new**2:.1f} nm")

print("all tests passed")
```

Running it gives:

```
Foerster radius R0 = 5.0 nm, closest distance a = 1.0 nm
relative diffusion coefficient D = 1000 nm^2/us
acceptor concentration = 0.1 mmol/L = 6.022e-05 nm^-3
mean acceptor spacing c^(-1/3) = 25.5 nm
critical length Lstar = R0^3/a^2 = 125.0 nm
fraction of the rate from r < 2a = 0.8750
random acceptors: sampled/formula rate = 1.0023
small-x slope of 1-K/K0 = 0.2138 (3/14 = 0.2143)
small-x slope of 1-g(a) = 0.2494 (1/4 = 0.2500)
steady state: L/Lstar, K/K0, lower bound 1-3x/14
    0.5  0.5464  0.1429
    1.0  0.8247  0.7857
    2.0  0.9493  0.9464
    5.0  0.9915  0.9914
   10.0  0.9979  0.9979
shortfall 10 %: L/Lstar solved = 1.386, from bound = 1.464
  from bound: L = 183 nm, tau = 33.5 us
shortfall 1 %: L/Lstar solved = 4.605, from bound = 4.629
  from bound: L = 579 nm, tau = 334.8 us
long-lived donor: tau = 2000 us, L = 1414.2 nm, rms displacement = 3464.1 nm
  x = 0.007812, L/Lstar = 11.314, K0/(4 pi D a) = 0.002604
  K0 = 32.72 nm^3/us = 1.971e+07 L/(mol s)
  c*K0 = 0.001971 us^-1, c*K0*tau = 3.941
  lifetime with acceptors, formula = 404.7 us
  steady K/K0 = 0.9983
  efficiency: formula = 0.7976, solved = 0.7974
short-lived donor: tau = 1 us, L = 31.6 nm, rms displacement = 77.5 nm
  x = 15.62, L/Lstar = 0.253, K0/(4 pi D a) = 5.208
  K0 = 6.545e+04 nm^3/us = 3.941e+10 L/(mol s)
  c*K0 = 3.941 us^-1, c*K0*tau = 3.941
  lifetime with acceptors, formula = 0.2024 us
  steady K/K0 = 0.2498
  efficiency: formula = 0.7976, solved = 0.5102
short-lived donor: rms displacement/spacing = 3.04
one acceptor in a sphere of radius 8000 nm: spacing = 12896 nm
  rms displacement = 3464 nm, solved/formula transfer = 0.9983
a = 0.8 nm: K0 changes by factor 1.953, Lstar = 195.3 nm
a = 1.2 nm: K0 changes by factor 0.579, Lstar = 86.8 nm
all tests passed
```
